# Methyl Release in Alumina Deposition from the Half-Cycle Mass Ratio

## Problem

Alumina is grown by atomic-layer deposition from trimethylaluminium, Al(CH₃)₃ (TMA), and water. A quartz crystal microbalance is read at the end of each purge. In the steady regime, the TMA half-cycle supplies 94 percent of the net mass gained in a full cycle.

(a) Let \(x\) be the mean number of methyl ligands that leave the surface as methane during the TMA half-cycle, per Al atom deposited. Derive the relation between \(x\) and the mass fraction \(f\) of that half-cycle.

(b) Find \(x\) for \(f=0.94\). Decide whether \(x=1\) or \(x=2\) could fit the data, and what the result says about single molecules.

(c) Take rough values for deposition near 450 K: growth 0.11 nm per cycle, film density 3.0 g/cm³. Find the areal masses of the two half-cycles and the density of methyl groups left after the TMA half-cycle. Compare the latter with a close-packed layer of methyls of rough radius 0.20 nm.

(d) Estimate how far \(x\) is moved by reading noise, by hydrogen and carbon retained in the film, by loosely held water, and by a small temperature offset of the crystal.

Molar masses in g/mol: TMA 72.087, methane 16.043, water 18.015, the film unit AlO₁.₅ 50.980.

## Solution

### (a) Mass balance

Five assumptions are made.

- The cycle is steady: the number of surface hydroxyls is the same at the start of every cycle.
- The film is pure Al₂O₃, that is, AlO₁.₅ per Al atom.
- Every ligand that leaves does so as methane.
- Water enters and leaves the surface only during the water half-cycle. This includes water formed when hydroxyls condense.
- Aluminium still present after the TMA purge stays in the film.

All amounts below are per Al atom deposited, and \(M\) denotes a molar mass.

**TMA half-cycle.** A methyl leaves when it takes the hydrogen of a surface hydroxyl:

\[
\text{OH}^{*}+\text{Al(CH}_3)_3\;\rightarrow\;\text{O–Al(CH}_3)_2^{*}+\text{CH}_4 ,
\]

where the star marks a surface group. Further ligands of the same molecule can react with neighbouring hydroxyls in the same way. One TMA arrives and \(x\) methane molecules leave, so the gain is

\[
m_1=M_{\rm TMA}-x\,M_{\rm CH_4}. \tag{1}
\]

This step uses \(x\) hydroxyls and leaves \(3-x\) methyls. A methyl that merely moves to a neighbouring surface site is still weighed, and is not counted in \(x\).

**Water half-cycle.** Each remaining methyl is exchanged for a hydroxyl:

\[
\text{Al–CH}_3^{*}+\text{H}_2\text{O}\;\rightarrow\;\text{Al–OH}^{*}+\text{CH}_4 .
\]

This takes up \(3-x\) waters, releases \(3-x\) methane molecules and makes \(3-x\) hydroxyls. Since the start of the cycle the hydroxyl count has then changed by

\[
-x+(3-x)=3-2x .
\]

The steady state requires this change to be undone. Two hydroxyls condense to one oxygen bridge and one water molecule, so \((3-2x)/2\) waters leave. If this number is negative, water instead dissociates on oxygen bridges and makes the missing hydroxyls. The net water uptake is

\[
(3-x)-\frac{3-2x}{2}=3-x-\frac32+x=\frac32 , \tag{2}
\]

which does not depend on \(x\). The gain of the water half-cycle is therefore

\[
m_2=\tfrac32 M_{\rm H_2O}-(3-x)M_{\rm CH_4}. \tag{3}
\]

**Full cycle.** In the sum of (1) and (3) the terms in \(x\) cancel:

\[
m_1+m_2=M_{\rm TMA}+\tfrac32 M_{\rm H_2O}-3M_{\rm CH_4}=M_{\rm ox},
\]

where \(M_{\rm ox}\) is the molar mass of AlO₁.₅. An atom count confirms the last equality. Carbon gives \(3-3=0\), hydrogen gives \(9+3-12=0\), and one Al and 3/2 O remain.

The net gain is thus fixed by the film, while its division between the half-cycles depends on when the methyls leave. With \(f=m_1/(m_1+m_2)\),

\[
f=\frac{M_{\rm TMA}-x\,M_{\rm CH_4}}{M_{\rm ox}}
\quad\Longrightarrow\quad
\boxed{\,x=\frac{M_{\rm TMA}-f\,M_{\rm ox}}{M_{\rm CH_4}}\,} \tag{4}
\]

A common error in the mass scale of the balance multiplies \(m_1\) and \(m_2\) alike and cancels in \(f\).

### (b) The number of ligands

The TMA half-cycle gains \(0.94\times50.980=47.921\) g per mole of Al. Hence

\[
x=\frac{72.087-47.921}{16.043}=1.506\approx1.5 .
\]

About half of the three ligands leave in the TMA half-cycle, and the other \(3-x=1.494\) leave in the water half-cycle. Equation (3) gives the water gain separately:

\[
m_2=1.5\times18.015-1.4937\times16.043\approx3.06\ \text{g/mol},
\]

which is the missing 6 percent of 50.980 g/mol. This gain is small because the mass of the water taken up is nearly balanced by that of the methane released.

The result was also tested by following single reaction events on a model surface. The events are those of part (a), the atoms in the film are weighed, and the methane release is adjusted until \(f=0.94\). The methane count is then 1.5064 per Al, against 1.5063 from (4). The release can be adjusted only in whole molecules, which limits the agreement.

**Can \(x\) be 1 or 2?** Equation (4) gives \(f=1.099\) for \(x=1\), \(f=0.942\) for \(x=1.5\) and \(f=0.785\) for \(x=2\). Under the assumptions of part (a), neither integer fits 94 percent.

A fraction above one means that the water half-cycle loses mass. From (4), \(m_2=M_{\rm ox}-m_1\) vanishes at

\[
x_0=\frac{M_{\rm TMA}-M_{\rm ox}}{M_{\rm CH_4}}=\frac{72.087-50.980}{16.043}=1.316 .
\]

Below \(x_0\), so many methyls remain that replacing them removes more mass than the water brings. Under the assumptions of part (a), a small positive gain in the water half-cycle therefore already places \(x\) somewhat above 1.316. The effects treated in part (d) can lower this bound.

The two ends of the range show the same trend. For \(x=0\) the whole TMA molecule stays and \(f\) is well above one. For \(x=3\) the surface gains one Al atom and loses three hydroxyl hydrogens, and \(f\) has its smallest value.

**Rounding.** The slope of (4) is

\[
\frac{dx}{df}=-\frac{M_{\rm ox}}{M_{\rm CH_4}}=-3.178 . \tag{5}
\]

If "94 percent" stands for any value from 93.5 to 94.5 percent, \(x\) lies between 1.522 and 1.490.

**Single molecules.** The mass depends on the total methane released, so \(x\) is an average. Equal numbers of molecules losing one and two ligands give \(x=1.5\), and so do equal numbers losing none and three. The mass ratio cannot tell these cases apart.

### (c) Areal masses and methyl crowding

A layer 0.11 nm thick with density 3.0 g/cm³ has the areal mass

\[
(0.11\times10^{-7}\,\text{cm})(3.0\ \text{g/cm}^3)=33.0\ \text{ng/cm}^2 .
\]

The TMA half-cycle supplies \(0.94\times33.0=31.0\) ng/cm² and the water half-cycle 2.0 ng/cm². The number of Al atoms deposited per cycle is

\[
\frac{33.0\times10^{-9}\ \text{g/cm}^2}{50.980\ \text{g/mol}}\,N_{\rm A}
=3.90\ \text{nm}^{-2}.
\]

The methyls left after the TMA half-cycle number \(1.494\times3.90\approx5.8\) nm⁻². If all release occurs by reaction with hydroxyls, the surface must supply \(1.506\times3.90\approx5.9\) hydroxyls per nm².

Discs of radius \(r\) in a flat hexagonal packing occupy an area \(2\sqrt3\,r^2\) each. For \(r=0.20\) nm the limit is \(1/(2\sqrt3\,r^2)\approx7.2\) nm⁻². The inferred methyl density is about four fifths of this limit, so the result is geometrically possible. The comparison is compatible with methyl crowding being what stops the TMA reaction, but does not prove it. The radius is rough, and with a value just above 0.22 nm the flat-layer limit would already be reached. A real surface is also not flat.

### (d) What moves the result

The sizes assumed below are illustrative, and each effect is taken alone.

**Reading noise.** Let \(W_0,W_1,W_2\) be the balance readings before the cycle, after the TMA purge and after the water purge, so that \(f=(W_1-W_0)/(W_2-W_0)\). With \(W=W_2-W_0\), differentiation gives

\[
\delta f=\frac{\delta W_1-(1-f)\,\delta W_0-f\,\delta W_2}{W}.
\]

For independent errors of standard deviation \(\sigma\), the squares add. With (5),

\[
\sigma_x=3.178\,\frac{\sigma}{W}\sqrt{1+(1-f)^2+f^2}.
\]

For \(\sigma=0.3\) ng/cm² and \(W=33.0\) ng/cm² this is 0.040 for one cycle. Random sampling of the three readings with the same inputs also gives 0.040. Averaging over many cycles reduces this error.

**Retained hydrogen and carbon.** Suppose that each cycle leaves \(h\) additional hydroxyls and \(c\) unreacted methyls per Al. Ligand exchange now makes \(3-x-c\) hydroxyls. If \(q\) waters leave by condensation, the hydroxyl balance is

\[
-x+(3-x-c)-2q=h
\quad\Longrightarrow\quad
q=\frac{3-2x-c-h}{2}.
\]

The net water uptake is \((3-x-c)-q=(3-c+h)/2\), and the total methane released is \(3-c\). The net cycle mass becomes

\[
M_{\rm TMA}+\frac{3-c+h}{2}M_{\rm H_2O}-(3-c)M_{\rm CH_4}
=M_{\rm ox}+\frac h2M_{\rm H_2O}+c\left(M_{\rm CH_4}-\tfrac12M_{\rm H_2O}\right).
\]

Equation (1) is unchanged, so this mass replaces \(M_{\rm ox}\) in (4). At fixed \(f\) both corrections lower \(x\).

With hydroxyls alone, the film has \(2.5+1.5h\) atoms per Al. A hydrogen content of 5 at.% then means \(h=0.135\), and the shift is

\[
-\frac{0.94\times0.135\times18.015}{2\times16.043}=-0.071 .
\]

With methyls alone there are \(2.5+3.5c\) atoms per Al. A carbon content of 0.5 at.% means \(c=0.0127\) and shifts \(x\) by only \(-0.005\).

**Loosely held water.** Suppose that \(p\) waters per Al survive the water purge and then leave unreacted during the TMA half-cycle. They lower \(m_1\) by \(p\,M_{\rm H_2O}\) and leave the net cycle mass unchanged. Equation (4) reads this loss as methane and overstates \(x\) by \(p\,M_{\rm H_2O}/M_{\rm CH_4}\), which is 0.056 for \(p=0.05\). Water from hydroxyl condensation that leaves only during the TMA half-cycle acts in the same way, and its amount can be much larger. For a true \(x=1\), part (a) has \((3-2x)/2=0.5\) waters per Al leaving by condensation. If \(p=(1.506-1)\times16.043/18.015=0.45\) of them leave in the TMA half-cycle, the balance again reads \(f=0.94\). The mass ratio alone therefore excludes \(x=1\) only when the timing of the condensation is known.

**Crystal temperature.** A quartz plate of thickness \(d\) and shear-wave speed \(v\) resonates at \(\nu=v/(2d)\). A thin added layer, treated as quartz of density \(\rho\), changes the frequency by \(\delta\nu=-\nu\,\delta d/d=-2\nu^2\delta d/v\). Its areal mass is \(\rho\,\delta d\), so the mass per unit frequency drop is \(\rho v/(2\nu^2)\). With the rough quartz values \(\rho=2.7\) g/cm³ and \(v=3.3\) km/s, this is about 12 ng/cm² per Hz for a 6 MHz crystal.

Assume a thermal slope of 10 Hz/K and a crystal 0.01 K warmer at the TMA reading than at the two water readings. The frequency is then 0.1 Hz too high, which reads as a mass loss of about 1.2 ng/cm². The inferred \(x\) rises by

\[
3.178\times\frac{1.2}{33.0}\approx0.12 .
\]

An offset of the opposite sign lowers \(x\) by the same amount. The thermal slope itself depends on the cut of the crystal and on the temperature. A 6 MHz crystal of the common AT cut, made for use near room temperature, can have a slope of several tens of Hz/K near 450 K, and the same 0.01 K would then move \(x\) by several tenths. A cut made for the working temperature has a slope near zero there, which can take either sign. An offset that repeats in every cycle is not removed by averaging.

**Reading the result for a real process.** Real films retain some hydrogen, which breaks the assumption of pure Al₂O₃. At the assumed 5 at.% the estimate falls by about 0.07. With the sizes assumed here the temperature offset has the largest effect, but its true size has to be established for each reactor. At these sizes each effect, taken alone, moves \(x\) by roughly 0.1 or less. Retained hydrogen, loosely held water and, for a positive thermal slope, a crystal that is warmer at the TMA reading all make (4) overstate \(x\). Together they would amount to about 0.25, and the corrected \(x\) would be near 1.26, still between 1 and 2. A much larger thermal error could bring it down to 1 or below or, with the opposite sign, up to 2. Late condensation of hydroxyls can by itself bring it down to 1. The thermal error has to be measured before either integer is ruled out for a real process, and ruling out \(x=1\) also requires knowing in which half-cycle the condensation water leaves. The second decimal of the uncorrected value 1.51 therefore carries no chemical meaning.

## Computed results

```
Molar mass TMA: 72.087 g/mol
Molar mass methane: 16.043 g/mol
Molar mass water: 18.015 g/mol
Molar mass AlO1.5: 50.980 g/mol
Given mass fraction f: 0.94
Metal-step gain per mol Al: 47.921 g/mol
Water-step gain per mol Al: 3.059 g/mol
Methyls released in metal step, formula: 1.5063 per Al
Methyls released, event simulation: 1.5064 per Al
Methyls released in water step: 1.4937 per Al
Share of ligands released in metal step: 50.2 percent
Slope dx/df: -3.178
f for x = 1.0: 1.0993
f for x = 1.5: 0.9420
f for x = 2.0: 0.7846
x at zero water-step gain: 1.316
x for f = 0.945 and 0.935: 1.490, 1.522
Temperature (rough): 450 K
Growth per cycle (rough): 0.11 nm
Film density (rough): 3.0 g/cm3
Net mass per cycle: 33.00 ng/cm2
Metal-step mass: 31.02 ng/cm2
Water-step mass: 1.98 ng/cm2
Al deposited per cycle: 3.90 per nm2
Hydroxyls used, if all release is by hydroxyl: 5.87 per nm2
Methyls left after metal step: 5.82 per nm2
Methyl radius (rough): 0.20 nm
Close-packed methyl layer: 7.22 per nm2
Reading noise (assumed): 0.3 ng/cm2
Standard error of x, formula: 0.040
Standard error of x, sampled: 0.040
Retained H (assumed): 5.0 at.%, h = 0.1351 per Al
Shift of x from retained H: -0.071
Retained C (assumed): 0.5 at.%, c = 0.0127 per Al
Shift of x from retained C: -0.0052
Loose water (assumed): 0.05 per Al
Overstatement of x by loose water: 0.056
Crystal frequency: 6.0 MHz
Crystal mass sensitivity: 12.27 ng/cm2 per Hz
Thermal slope (assumed): 10 Hz/K, offset 0.01 K
Apparent mass from offset: 1.23 ng/cm2
Change of x if metal step reads low by this: +0.118
```
